\section*{Why an Exponential Absorption Tail Gives a Plausible Tauc Gap}

\section{A gap from data without a threshold}

Take a 50 nm film whose absorption coefficient is a pure exponential of photon energy over the fitted range. Plot $(\alpha E)^{1/2}$ against $E$ and fit a line from 5.704 to 5.904 eV. The line has $R^2=0.992$ and cuts the energy axis at 5.51 eV, a believable gap for an oxide such as HfO$_2$. Yet an exponential has no energy at which absorption begins. With the same material and the same rule for placing the fit, the tangent intercept is 5.62 eV for a 25 nm film and 5.30 eV for a 200 nm film.

Three contributions produce these numbers: the logarithmic slope of the tail, the near straightness of a short piece of it, and the choice of fitting energy. The first sets a small offset, the second makes the fit look acceptable, and the third supplies nearly all of the value.

The tail is
\begin{equation}
\alpha(E)=\alpha_r\,e^{(E-E_r)/E_u},\qquad E_u>0,
\label{tail}
\end{equation}
where $E_u$ is the Urbach energy and $\alpha_r$ the absorption at the reference energy $E_r$. The example uses $E_u=0.15$ eV and $\alpha_r=10^4$ cm$^{-1}$ at $E_r=5.70$ eV. The Tauc ordinate is $y=(\alpha E)^r$, with $r=1/2$ for the amorphous or indirect law and $r=2$ for the direct allowed law. Until the last section, $\alpha$ is taken as already corrected for reflection and interference.

\section{The tangent, for any curve}

The tangent at the fitting energy $E_f$ is $y(E_f)+y'(E_f)(E-E_f)$. It vanishes at
\begin{equation}
E_T=E_f-\frac{y}{y'},
\label{tangent}
\end{equation}
with $y$ and $y'$ taken at $E_f$. Moving the fitting energy gives, by the quotient rule,
\begin{equation}
\frac{dE_T}{dE_f}=1-\frac{y'^2-y\,y''}{y'^2}=\frac{y\,y''}{y'^2}.
\label{rate}
\end{equation}
The intercept stands still where the plot is straight ($y''=0$) and moves upward where it is convex.

For a power-law edge, $\alpha E=B(E-E_g)^m$, we have $y\propto(E-E_g)^{mr}$ and $y/y'=(E-E_g)/(mr)$. Hence
\begin{equation}
E_T=E_f-\frac{E_f-E_g}{mr},\qquad \frac{dE_T}{dE_f}=1-\frac1{mr}.
\label{power}
\end{equation}
If the exponent is right, $mr=1$ and $E_T=E_g$ for every $E_f$ above the edge. This independence of $E_f$ is what entitles the intercept to be called a gap.

\section{First contribution: the slope of the tail}

For the exponential, take the logarithm before differentiating:
\begin{align}
\ln y&=r\ln E+r\,\frac{E-E_r}{E_u}+r\ln\alpha_r,\nonumber\\
s\equiv\frac{y'}{y}&=r\left(\frac1E+\frac1{E_u}\right)=\frac{r(E+E_u)}{E\,E_u}.
\label{s}
\end{align}
Since $y/y'=1/s$, equation (\ref{tangent}) becomes
\begin{equation}
E_T=E_f-\frac1r\,\frac{E_fE_u}{E_f+E_u}.
\label{main}
\end{equation}
The derivative of the fraction is $E_u[(E_f+E_u)-E_f]/(E_f+E_u)^2$, so
\begin{equation}
\frac{dE_T}{dE_f}=1-\frac1r\,\frac{E_u^2}{(E_f+E_u)^2}.
\label{move}
\end{equation}

When $E_u\ll E_f$, the intercept trails the fitting energy by nearly $E_u/r$ and follows it almost one for one. The small departure from unit rate comes from the factor $E$ in $\alpha E$: without it, $y$ would be a pure exponential, with $yy''=y'^2$. In the opposite limit, $E_f\ll E_u$, that factor dominates and $E_T\to(1-1/r)E_f$, which is negative for $r=1/2$. For $r=2$ it is $E_f/2$, also far below the fitted range. For either exponent, an intercept close below $E_f$ therefore needs a tail that is narrow compared with the photon energy.

For the 50 nm film, $E_f=5.804$ eV and $r=1/2$, so
\[
E_f-E_T=\frac{2(5.804)(0.150)}{5.954}\ \text{eV}=0.292\ \text{eV},\qquad E_T=5.512\ \text{eV}.
\]
The rate is $1-2(0.150/5.954)^2=0.999$. Raising $E_f$ by 0.10 eV raises the ``gap'' by 0.10 eV.

Neither $\alpha_r$ nor $E_r$ appears in (\ref{main}). At fixed $E_f$, the whole tail could be shifted in energy or multiplied by ten without changing the intercept. The position of the absorption enters only if it is used to choose $E_f$.

The exponent matters through the offset. At the same $E_f$, changing $r$ from $1/2$ to 2 reduces the prefactor $1/r$ from 2 to $1/2$ and raises the intercept by
\[
\frac32\,\frac{E_fE_u}{E_f+E_u}=0.219\ \text{eV},
\]
to 5.731 eV. Read literally, the two tangents would give an indirect and a direct gap. Here their difference, nearly $3E_u/2$, measures the Urbach energy. The $r=2$ plot is less persuasive, however: a line fitted over the same 0.20 eV window has only $R^2=0.89$, because the larger exponent makes the curve bend more.

\section{Second contribution: a short exponential looks straight}

Fit a least-squares line over a window of width $W$ centred on $E_f$, with points evenly spaced. Treat $s$ as constant inside the window and set $x=s(E-E_f)$, so that $y\propto e^x$ for $-h\le x\le h$, where $h=sW/2$. The required averages are
\begin{align}
\langle x\rangle&=0,\qquad \langle x^2\rangle=\frac{h^2}{3},\qquad \langle e^x\rangle=\frac{\sinh h}{h},\nonumber\\
\langle xe^x\rangle&=\frac1{2h}\Big[(x-1)e^x\Big]_{-h}^{h}=\frac{h\cosh h-\sinh h}{h}.
\end{align}
Because $\langle x\rangle=0$, the fitted line is $\langle e^x\rangle+bx$ with $b=\langle xe^x\rangle/\langle x^2\rangle$. It vanishes at $x=-\langle e^x\rangle/b$, so the offset in energy is
\begin{equation}
E_f-E_{\rm line}=\frac1s\,\frac{h^2\sinh h}{3(h\cosh h-\sinh h)}
\simeq\frac1s\left(1+\frac{h^2}{15}\right).
\label{line}
\end{equation}
The last form uses $\sinh h\simeq h(1+h^2/6)$ and $h\cosh h-\sinh h\simeq(h^3/3)(1+h^2/10)$, together with $1/6-1/10=1/15$.

The misfit at leading order is the part of $x^2/2$ that a line cannot follow, $x^2/2-h^2/6$. Its mean square is
\[
\frac14\left(\langle x^4\rangle-\langle x^2\rangle^2\right)=\frac14\left(\frac{h^4}{5}-\frac{h^4}{9}\right)=\frac{h^4}{45}.
\]
The variance of $y$, in the same units and order, is $h^2/3$. Therefore
\begin{equation}
1-R^2\simeq\frac{h^4/45}{h^2/3}=\frac{h^2}{15}.
\label{r2}
\end{equation}

With $W=0.20$ eV and $s=3.42$ eV$^{-1}$, $h=0.342$ and $h^2/15=0.0078$; the fit itself gives $1-R^2=0.0077$. The line intercept, 5.509 eV, lies about 2 meV below the tangent value. The finite window hardly alters the answer; its effect is to make the answer look well supported.

The rms misfit is 1.76\% of $y(E_f)$. For $r=1/2$, a small relative error in $\alpha$ is twice that in $y$. If the optical depth is $A=\alpha d$ and the transmittance varies as $e^{-A}$, the equivalent relative transmittance error is typically about $2A(0.0176)$, or 0.35\% for $A=0.10$ at the window centre. The error that would straighten the plot exactly is not uniform: it reaches about 1.2\% at the upper end of the window, where the film absorbs most. A systematic photometric error can hide the curvature if it happens to follow this pattern. Random noise of 0.35\% hides it less well if many points are fitted, because averaging reveals the pattern of the residuals.

\section{Third contribution: what selects the fitting energy}

Suppose the fit is centred where the optical depth has a fixed value $A$. Setting $\alpha(E_f)d=A$ in (\ref{tail}) gives
\begin{equation}
E_f=E_r+E_u\ln\frac{A}{\alpha_r d}.
\label{select}
\end{equation}
For $A=0.10$ and $d=50$ nm $=5\times10^{-6}$ cm, the required absorption is $2\times10^4$ cm$^{-1}$ and $E_f=5.70+0.15\ln2=5.804$ eV. Holding $A$ and the material fixed gives:

\begin{center}
\begin{tabular}{ccc}
$d$ (nm) & $E_f$ (eV) & $E_T$ (eV)\\
25 & 5.908 & 5.615\\
50 & 5.804 & 5.512\\
100 & 5.700 & 5.408\\
200 & 5.596 & 5.304
\end{tabular}
\end{center}

From (\ref{select}), $dE_f/d\ln d=-E_u$. Since $E_T$ follows $E_f$ at nearly unit rate, the apparent gap falls by nearly $E_u\ln10=0.345$ eV per decade of thickness. Between 25 and 200 nm it falls by 0.312 eV. The logarithm is why the values remain believable: an eightfold change in thickness moves the result by only about two Urbach energies.

\section{Why the value lies near a real gap}

So far the material need not have a gap at all. Now let the tail end at $E_c$ and join a true edge $\alpha E=B(E-E_g)^2$, with continuous value and slope. Dividing the slope condition by the value condition removes $B$:
\begin{equation}
\frac{2}{E_c-E_g}=\frac1{E_c}+\frac1{E_u}
\quad\Longrightarrow\quad
E_g=E_c-\frac{2E_cE_u}{E_c+E_u}.
\label{join}
\end{equation}
This is (\ref{main}) for $r=1/2$ at $E_f=E_c$. Geometrically, the true edge is a straight line in the Tauc plot, and a smooth join makes it the tangent to the tail at $E_c$.

A fit lower in the tail then gives too small a gap, by nearly $E_c-E_f$, because the intercept moves at nearly unit rate. With $E_c=6.00$ eV, (\ref{join}) gives $E_g=5.707$ eV. The 50 nm tangent is low by 0.196 eV, and $E_c-E_f$ is also 0.196 eV. For 200 nm the shortfall is 0.40 eV. The result is plausible when detectable absorption begins within a few tenths of an eV of the end of the tail. A join with a kink in slope would break this connection.

The $r=2$ intercept, 5.731 eV, happens to lie closer to $E_g$. This is no evidence for a direct gap: the edge was built with the $r=1/2$ law, and the agreement depends on where $E_f$ was placed.

To tell the cases apart, sweep $E_f$. In the tail the intercept follows it; above the join it stops, and at 6.20 eV it is 5.707 eV. Motion alone does not prove an exponential, since by (\ref{power}) a wrong exponent also causes it: $m=r=2$ gives a rate of $3/4$. The offset $E_f-E_T$ separates them. It is nearly constant for a narrow exponential tail but grows in proportion to $E_f-E_g$ for a power law. A plot of $\ln\alpha$ against $E$ also helps if it covers a wide range: an exponential stays straight while a power law bends. Over a short window both can look straight.

\section{Weighing the neglected effects}

A constant background of optical depth $b$ leaves $\alpha'$ unchanged but raises $\alpha$ by the factor $1+b/A$. In (\ref{main}), $E_u$ is therefore replaced by $E_u(1+b/A)$. For $b=0.01$ and $A=0.10$ this is 0.165 eV, and the 50 nm intercept falls by 0.028 eV.

Uncorrected reflection can matter far more. Define the apparent depth as $-\ln(T/T_0)$, where $T$ and $T_0$ are the transmittances with and without the film. The shifts below are taken at the same $E_f$ as before, with the substrate treated as semi-infinite; an uncoated back surface reduces the 25 nm values slightly, to a false depth of 0.315 and a shift of $-1.04$ eV. For constant rough indices of 2.3 for the film and 1.5 for a silica substrate, a non-absorbing 25 nm film already has a false depth of 0.326 at its fitting energy, over three times the true 0.10. The tangent intercept falls by about 1.1 eV. At 50 nm the false depth is 0.022 and the shift is $-0.02$ eV. The false depth is small because the optical thickness, $2.3\times50=115$ nm, is close to half the wavelength of about 214 nm, and a lossless half-wave layer leaves the substrate transmittance unchanged. The shift is smaller still through a partial cancellation. By the background rule above, a constant depth of 0.022 would lower the intercept by about 0.06 eV. But the film is slightly thicker than a half wave, so the false depth rises with energy, which steepens the curve and raises the intercept again. Neither effect is a general merit of thicker films, and the near half-wave match depends on the index: with 2.5 instead of 2.3 for the film, the false depth at 50 nm is 0.13 and the shift is $-0.18$ eV.

Warming broadens the tail. If all of $E_u$ is thermal and scales as $\coth(E_p/2k_BT)$, with a rough phonon energy $E_p=0.05$ eV, then $E_u$ rises from 0.150 to 0.181 eV between 300 and 400 K. At fixed $E_f$ the 50 nm intercept falls by 0.058 eV. Static disorder would reduce this change. At fixed optical depth, $E_f$ would move as well, and that case is not evaluated here.

The parameters are rough values in the regime of HfO$_2$, whose gap is roughly 5.5 to 6 eV; its tail depends on deposition and crystallinity. The films are thicker than the few-nanometre layers of gate stacks. At 5 nm, an optical depth of 0.10 needs $2\times10^5$ cm$^{-1}$, above the $7.4\times10^4$ cm$^{-1}$ at the assumed end of the tail, so the thickness rule (\ref{select}) no longer applies. Among the effects sized here, the assumption most damaging to break is that of fully corrected reflection. For the 25 nm film it costs about 0.7 to 1.5 eV as the film index goes from 2.1 to 2.5, with each index held constant in energy; a real index rises with energy near the gap. With $n=2.3$ at $E_f$ and a slope of 0.4 eV$^{-1}$, the 25 nm shift becomes $-0.8$ eV and the 50 nm shift changes sign, to $+0.02$ eV, so these are rough sizes and not corrections to apply. The remaining values are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Urbach energy: 0.150 eV
alpha at 5.70 eV: 1.00e+04 1/cm
end of tail: 6.00 eV; alpha there 7.39e+04 1/cm
optical depth at fit centre: 0.10 (no unit)
Sweep, r=1/2: Ef (eV), intercept (eV), rate (no unit)
  5.50  5.2080  0.9986
  5.60  5.3078  0.9986
  5.70  5.4077  0.9987
  5.80  5.5076  0.9987
  5.90  5.6074  0.9988
Films: d (nm), alpha (1/cm), Ef (eV), intercept (eV)
  25  4.00e+04  5.9079  5.6154
  50  2.00e+04  5.8040  5.5115
  100  1.00e+04  5.7000  5.4077
  200  5.00e+03  5.5960  5.3039
gap drop, 25 to 200 nm: 0.3115 eV
Eu*ln(thickness ratio): 0.3119 eV
Eu*ln(10), per decade: 0.3454 eV
50 nm, lag Ef-ET for r=1/2: 0.2924 eV
50 nm, intercept for r=2: 5.7309 eV
50 nm, r=2 minus r=1/2: 0.2193 eV
line window: 0.20 eV, 5.704 to 5.904 eV
log slope s: 3.4195 1/eV; h = 0.3419 (no unit)
line intercept: 5.5093 eV
R squared: 0.99230; h^2/15 = 0.00780 (no unit)
rms misfit of y / y(Ef): 1.76 %
equivalent transmittance error: 0.35 %
gap of joined edge: 5.7073 eV
intercept at 6.20 eV: 5.7073 eV
50 nm tail fit too low by: 0.1958 eV
tail end minus Ef: 0.1960 eV
rough indices: film 2.3, silica 1.5 (no unit)
No reflection correction: d (nm), false depth, ET shift (eV)
  25  0.3261  -1.085
  50  0.0222  -0.018
background depth 0.01: ET shift -0.0284 eV
rough phonon energy: 0.050 eV
Eu from 300 K to 400 K: 0.1500 to 0.1808 eV
ET shift on warming at fixed Ef: -0.0582 eV
\end{verbatim}
